Why Near-Edge Oxide Traps Cost 4H-SiC More Electrons Than 6H-SiC

**1. The situation**

An n-channel transistor on silicon carbide is switched on by positive charge on its gate. That charge induces electrons in the semiconductor, but some of them settle in traps in the oxide, close to the interface, where they carry no current. With nominally the same oxide, 4H-SiC suffers more from this than 6H-SiC when the traps lie near the conduction edge of 4H. Why should the polytype matter, if the traps belong to the oxide?

The two conduction edges must be compared on an energy scale tied to the oxide. Across an interface the semiconductor edge has a definite offset from the oxide edge, and band bending moves both together at the interface. A trap in the oxide therefore has a fixed energy on this scale, whichever polytype lies beneath. The 4H conduction edge is higher on it, by roughly 0.2 eV. Aligning both bands to a common trap energy means placing both edges on this scale. It does not mean making the edges coincide, which would remove most of the effect, as section 7 shows.

A trap between the two edges lies in the gap of 4H, but at an energy where 6H already has conduction states. What matters is how this changes the filling of the trap. Three contributions enter: the edge offset together with the filling of the band, the oxide field, and the sharing of a fixed induced charge.

**2. Model and conventions**

The traps form one layer at depth x in an oxide of thickness d. They are acceptor-like: neutral when empty, charged −e when filled. Electrons in traps and channel are in thermal equilibrium, and electrostatics is treated in mean field. The channel has one two-dimensional subband with edge E_i, where i = 4 or 6 labels the polytype; E_i includes the confinement energy and is held constant. There is no other oxide charge, and the depletion charge n_d is the same in both polytypes.

Sheet densities are in u = 10¹² cm⁻², energies in eV, lengths in nm. Energy zero is the centre of the trap distribution without oxide field. To suffer more means here to lose more free electrons to traps.

The example uses round model parameters, not device data: E_4 = +0.10 eV, E_6 = −0.10 eV, 300 K (kT = 0.02585 eV), and 2.0 u of traps with a Gaussian width of 0.05 eV at x = 0.5 nm. The oxide is 50 nm thick, and n_d = 1.0 u. Both polytypes get the same mass, 0.4 electron masses, and three valleys, so that only the offset distinguishes them.

**3. First contribution: the edge offset and band filling**

In a valley with masses m₁ and m₂, the states below energy ε above the edge fill an ellipse in k-space of area 2πε√(m₁m₂)/ħ². Dividing by (2π)², multiplying by two spins and g_i valleys, and differentiating with respect to ε gives the density of states per area, with m = √(m₁m₂):

D_i = g_i m/(πħ²)

It is constant in energy. Let ζ_i = E_F,i − E_i be the Fermi level measured from the edge. The free density is

n = D_i ∫₀^∞ dε / [1 + exp((ε − ζ_i)/kT)]

The integrand is the derivative of −kT ln[1 + exp((ζ_i − ε)/kT)], which vanishes at infinity. The lower limit therefore gives

n = D_i kT ln[1 + exp(ζ_i/kT)]

ζ_i = kT ln[exp(n/D_i kT) − 1]

At equal n the two Fermi levels differ on the common scale by

Δ_eff = E_F,4 − E_F,6 = (E_4 − E_6) + (ζ_4 − ζ_6)

The first bracket is the offset; the second is the contribution of band filling. Since ζ_i falls when D_i grows, D_4 ≤ D_6 ensures that Δ_eff is at least the offset, at every n. In the dilute limit n ≪ D_i kT, the exponential can be expanded to first order, so that ζ_i ≈ kT ln(n/D_i kT) and

ζ_4 − ζ_6 ≈ kT ln(D_6/D_4)

Doubling the number of valleys in 6H thus adds kT ln 2 ≈ 0.018 eV to Δ_eff, small beside 0.20 eV.

In the example D = 501.3 u/eV, so D kT = 12.96 u. At n = 1.0 u,

ζ = 0.02585 × ln[exp(1/12.96) − 1] = −0.0652 eV

The Fermi level lies at +0.0348 eV in 4H and at −0.1652 eV in 6H. Without oxide field, the trap centre at zero falls between them.

**4. Second contribution: the oxide field**

The field points from the positive gate to the semiconductor, so the electric potential rises towards the gate and the energy of an electron falls. By Gauss's law, the field between interface and trap layer is set by the semiconductor charge alone, e(n + n_d)/ε_ox. Relative to the oxide edge at the interface, a trap is lowered by

s = e²(n + n_d)x/ε_ox

With a relative permittivity of 3.9 for the oxide, one u of charge produces a field of 0.04640 V/nm. At n = 1.0 u,

s = 0.04640 × (1.0 + 1.0) × 0.5 = 0.0464 eV

At equal n this lowering is the same in both polytypes. It does not change Δ_eff, but it moves the trap relative to both Fermi levels, and so decides where the offset acts.

**5. Filling at equal free density**

A trap of zero-field energy E can be empty or hold one electron of either spin; repulsion is assumed to exclude two. The statistical weights are 1 for the empty state and exp[(E_F − E + s)/kT] for each spin. Hence

f = 1 / {1 + ½ exp[(E − s − E_F)/kT]}

f/(1 − f) = 2 exp[(E_F + s − E)/kT]

When the odds for the two polytypes are divided, the factor 2, E and s cancel:

[f_4/(1 − f_4)] / [f_6/(1 − f_6)] = exp(Δ_eff/kT)

For a sharp level at E = 0 and n = 1.0 u the exponents are

4H: (0.0348 + 0.0464)/0.02585 = 3.14, so f_4 = 0.979

6H: (−0.1652 + 0.0464)/0.02585 = −4.60, so f_6 = 0.020

The ratio of the odds is exp(0.20/0.02585) ≈ 2290. An offset of 0.2 eV is modest beside the gap, but nearly eight times kT.

A large ratio of odds does not by itself mean a large difference in filling. Let r = exp(Δ_eff/kT), and write the odds as y√r for 4H and y/√r for 6H, where y depends on the position of the trap. Then

f_4 − f_6 = y√r/(1 + y√r) − y/(√r + y)

= y(r − 1) / [(1 + y√r)(√r + y)]

= (r − 1) / [√r(y + 1/y) + 1 + r]

The last step multiplies out the denominator and divides by y. Since y + 1/y ≥ 2, with equality at y = 1, the largest difference is

(r − 1)/(1 + √r)² = (√r − 1)/(√r + 1) = tanh(Δ_eff/4kT)

For r = 2290 this is 0.959. The level in the example reaches it to the digits given, 0.979 − 0.020 = 0.959, because of where it happens to lie. By the formula for the odds, y = 1 requires E − s = (E_F,4 + E_F,6)/2 + kT ln 2 = −0.047 eV, and the lowered level is at −0.046 eV. The difference vanishes for y → ∞, a trap far below both Fermi levels and filled in both polytypes, and for y → 0, a trap far above both and empty in both. The traps that discriminate between the polytypes are those whose lowered energy E − s lies between the two Fermi levels or within a few kT of them.

For a distribution T(E) of traps per area and energy,

n_t,i(n) = ∫ T(E) f_i(E) dE

At low temperature f becomes a step at E = E_F + s, and

n_t,4 − n_t,6 → ∫ T(E) dE, from E_F,6 + s to E_F,4 + s

The difference counts the traps in a window as wide as Δ_eff. At 10 K and n = 1.0 u the full sum gives 1.690 u and the window 1.696 u. At 300 K the trapped densities are 1.856 u in 4H and 0.138 u in 6H.

This difference has a price in voltage. Beyond the trap layer the trapped charge adds to the field, so the voltage across the oxide is

V_ox = (e/ε_ox)[(n + n_d)x + (n + n_d + n_t)(d − x)]

= (e/ε_ox)[(n + n_d)d + n_t(d − x)]

At equal n, 4H needs the additional oxide voltage

0.04640 × (1.856 − 0.138) × 49.5 ≈ 3.95 V

Differences in flat-band voltage and band bending between the polytypes are not included.

**6. Third contribution: sharing a fixed induced charge**

With a thick oxide, a given gate voltage nearly fixes the sum N = n + n_t rather than n. Here N is taken to be equal in both polytypes. When traps fill, n falls, which lowers the Fermi level and opposes further filling. This feedback weakens the difference, but it cannot reverse it if Δ_eff > 0 at every n.

To see this, note that E_F,i and s both rise with n, so n_t,i(n) rises too. At equal n, Δ_eff > 0 gives n_t,4(n) ≥ n_t,6(n) for any T(E), since every trap is filled at least as much in 4H. Let n_4 be the free density of 4H at the given N. Then

n_4 + n_t,6(n_4) ≤ n_4 + n_t,4(n_4) = N

The left side is the induced charge that 6H would hold at free density n_4. It does not exceed N, and it grows with n, so 6H needs a free density n_6 ≥ n_4 to reach N.

The condition on Δ_eff is needed. With an offset of 0.02 eV, and twelve valleys in the upper material against three in the lower, the filling term is about −kT ln 4 = −0.036 eV and Δ_eff is negative. At N = 1 u the upper material then keeps more free electrons, 0.511 u against 0.422 u.

For the main example the free densities in u are:

N = 1: 4H 0.046, 6H 0.884
N = 2: 4H 0.379, 6H 1.702
N = 3: 4H 1.123, 6H 2.469
N = 5: 4H 3.012, 6H 3.934
N = 8: 4H 6.000, 6H 6.270

At N = 3 u, 37 % of the induced electrons are free in 4H and 82 % in 6H. At N = 8 u the gap is small, because 1.730 u of the 2.0 u of traps are filled in 6H as well.

The slope dn/dN, the share of each additional electron that stays free, behaves differently. From N = n + n_t(n),

dn/dN = 1/(1 + dn_t/dn)

Differentiating f with respect to E_F + s gives f(1 − f)/kT, and therefore

dn_t/dn = ∫ T(E) [f(1 − f)/kT] dE × (dζ/dn + e²x/ε_ox)

dζ/dn = 1 / {D[1 − exp(−n/D kT)]}

The factor f(1 − f) selects partly filled traps. The bracket shows what drives the filling: motion of the Fermi level in the band, and lowering of the trap by the field. The field term is 0.04640 × 0.5 = 0.023 eV/u.

In 4H at N = 1 u the channel is dilute, and dζ/dn ≈ kT/n = 0.02585/0.046 ≈ 0.56 eV/u. The band term dominates, and the slope is only 0.124, against 0.851 in 6H. At N = 5 u the order is reversed: 0.986 in 4H and 0.732 in 6H. The 4H traps are almost full, while those of 6H are still filling. There dζ/dn is about 0.008 eV/u, so in this model, with E_i held constant, the field drives the filling about three times as strongly as the band term. The statement that 4H suffers more thus concerns the total number of lost electrons, not the slope at every bias.

**7. Weighing the contributions**

All trapped densities in this section are for N = 3 u.

Offset. With equal masses and valleys, 4H traps 1.877 u and 6H 0.531 u. The difference of 1.35 u is due to the offset, since nothing else distinguishes the two cases.

Band filling. Six valleys in 6H instead of three lower its trapped density from 0.531 u to 0.399 u. The change of 0.13 u has the same sign as the effect of the offset and a tenth of its size.

Coinciding edges. Suppose the traps were tied to the semiconductor edge instead of the oxide, lying 0.10 eV below it in both polytypes. A material with six valleys would then trap 1.814 u, against 1.877 u with three. The difference is 0.06 u, compared with 1.48 u when the same six-valley material has its edge at the 6H position. The fixed energy of the traps on the oxide scale is what turns a difference in band edges into a difference in filling.

Oxide field. The depth of the trap layer controls this contribution:

x = 0 nm: 4H 1.637 u, 6H 0.085 u
x = 0.5 nm: 4H 1.877 u, 6H 0.531 u
x = 1.0 nm: 4H 1.967 u, 6H 1.075 u
x = 2.0 nm: 4H 1.999 u, 6H 1.713 u

The field fills traps in both polytypes, but 4H has few empty ones left, so over these depths the difference falls from 1.55 u to 0.29 u; within the first 0.2 nm it stays nearly constant, between 1.54 u and 1.57 u. At x = 2.0 nm the 6H channel holds n = 3 − 1.713 = 1.287 u, and the lowering is

s = 0.04640 × (1.287 + 1.0) × 2.0 ≈ 0.21 eV

This is as large as the offset, and it takes the trap centre below the 6H Fermi level. The protection of 6H is therefore a matter of degree: it holds for traps close to the interface and moderate fields, and fades as the lowering e²(n + n_d)x/ε_ox reaches and passes the height of the traps above the 6H Fermi level, which is 0.16 eV for the trap centre in this last case. Where lowering and height are equal, near x = 1.15 nm in this example, about half of the difference is left.

**8. What the numbers leave out**

The model assumes equilibrium and contains no capture or emission rates. Traps too slow to follow a gate sweep would be filled less than calculated here, or would keep electrons from an earlier bias.

The single subband with a constant edge is a further simplification. In a real inversion layer the confinement energy rises with the field in the semiconductor, and hence with n. This rise also helps to fill traps. At several u it is of order 0.01 to 0.03 eV/u, larger than the band term of section 6 and comparable to the field term, so the factor of three found there belongs to the constant-edge model. The confinement energy also differs between the polytypes: on the (0001) face the mass normal to the interface is about 0.33 electron masses in 4H and about 2 in 6H, which raises the 4H subband further, by some 0.05 to 0.1 eV, above the offset of the bulk edges used in the example. Higher subbands can be occupied at 300 K as well, especially when the mass normal to the interface is large. The densities and slopes given here therefore illustrate the mechanism and do not predict the values of a device.

Mobility is also absent. A filled trap is charged and scatters the remaining electrons. At equal N, 4H has more such charges and fewer electrons to screen them, so scattering can be expected to reduce the current further, beyond the loss of carriers; the size of this effect has not been calculated.

Two checks concern the balance between channel and traps and its consequence. For a sharp trap level, minimizing the free energy at fixed gate charge reproduces the free densities of both polytypes at N = 3 u to within 0.001 u. The second check solves the same equations as the example and tests the ordering derived in section 6: in 200 randomly drawn trap distributions with a positive offset, and at least as many valleys in the lower material, the material with the higher edge never kept more free electrons, within numerical accuracy. The full set of values is in the numerical output below.

Computed values

```
Sheet densities in u = 1e12 cm^-2; energies from trap centre
temperature 300 K, kT = 0.02585 eV
4H edge +0.10 eV, 6H edge -0.10 eV
edge offset 0.20 eV
mass 0.4 electron masses, valleys 3 in both
band density of states 501.3 u/eV
trap density 2.0 u, width 0.05 eV
trap depth 0.5 nm, oxide thickness 50 nm
depletion charge 1.0 u, oxide permittivity 3.9
oxide field per u of charge 0.04640 V/nm
--- equal free density n = 1.0 u
zeta = -0.0652 eV
Fermi level 4H +0.0348 eV
Fermi level 6H -0.1652 eV
trap lowering by the oxide field 0.0464 eV
sharp level occupation 4H 0.9788
sharp level occupation 6H 0.01978
ratio of the odds 4H/6H 2290
Gaussian traps: n_t 4H 1.856 u, 6H 0.138 u
extra oxide voltage for 4H 3.95 V
10 K: n_t difference 1.690 u, window 1.696 u
--- equal induced charge N: n (u), n_t (u), yield dn/dN
N=1 u 4H: n=0.046 n_t=0.954 yield=0.124
N=1 u 6H: n=0.884 n_t=0.116 yield=0.851
N=2 u 4H: n=0.379 n_t=1.621 yield=0.576
N=2 u 6H: n=1.702 n_t=0.298 yield=0.789
N=3 u 4H: n=1.123 n_t=1.877 yield=0.861
N=3 u 6H: n=2.469 n_t=0.531 yield=0.748
N=5 u 4H: n=3.012 n_t=1.988 yield=0.986
N=5 u 6H: n=3.934 n_t=1.066 yield=0.732
N=8 u 4H: n=6.000 n_t=2.000 yield=1.000
N=8 u 6H: n=6.270 n_t=1.730 yield=0.848
N=3 u free share: 4H 37.4 %, 6H 82.3 %
--- trap depth scan at N = 3 u
depth 0.0 nm: n_t 4H 1.637 u, 6H 0.085 u
depth 0.5 nm: n_t 4H 1.877 u, 6H 0.531 u
depth 1.0 nm: n_t 4H 1.967 u, 6H 1.075 u
depth 1.5 nm: n_t 4H 1.993 u, 6H 1.461 u
depth 2.0 nm: n_t 4H 1.999 u, 6H 1.713 u
--- variants at N = 3 u
6H with six valleys: n_t = 0.399 u
six valleys, traps tied to band edge: n_t = 1.814 u
--- reversed order: offset 0.02 eV, valleys 12 (upper), 3 (lower)
N=1 u: n upper 0.511 u, n lower 0.422 u
```
